# Inferring confinement and inversion from one mode of a short GaAs laser

The spontaneous emission factor $\beta$ of a laser mode is the spontaneous photon rate into that mode divided by the total spontaneous photon rate of the active volume. It contains the confinement factor $\Gamma$, so a measured $\beta$ can be turned into $\Gamma$. The same mode power, combined with the gain, gives the population inversion factor $n_{sp}$. Both are inferred below for a GaAs laser with etched facets, together with their errors.

## 1. The device and the data

The laser has length $L=$ 50 µm, active width $w=$ 2 µm and active thickness $d=$ 100 nm, so the active volume is $V=Lwd=$ 10.0 µm³. The temperature is 300 K. The mode under study lies at the centre of the spontaneous line, at the vacuum wavelength $\lambda=$ 870 nm.

Two parameters of the model are assumed: a phase index $n=$ 3.6 and an internal modal loss $\alpha_i=$ 10 cm⁻¹.

The readings below were made for this exercise and rounded as data are. They belong to one operating point below threshold. The errors are independent standard errors and include the rounding.

| Reading | Symbol | Value | Error |
|---|---|---|---|
| Mode power per facet (µW) | $P$ | 7.5 | 0.3 |
| Spontaneous current (mA) | $I_{sp}$ | 1.85 | 0.09 |
| Fringe maximum over minimum | $r$ | 1500 | 90 |
| Facet power reflectivity | $R$ | 0.30 | 0.01 |
| Mode spacing (nm) | $\Delta\lambda$ | 1.76 | 0.02 |
| Spontaneous line width (nm) | $\delta\lambda$ | 30 | 1 |

The power $P$ is integrated over one mode spacing around the mode and corrected for collection. The spontaneous current is defined by $I_{sp}=qR_{sp}V$, where $q$ is the elementary charge and $R_{sp}$ the total spontaneous photon rate per active volume. The width $\delta\lambda$ is the full width at half maximum of the spontaneous photon spectrum inside the active material. The values of $L,w,d,\lambda,n,\alpha_i$ and $T$ are held fixed in the error analysis.

The unknowns are $\beta$, $\Gamma$ and $n_{sp}$.

## 2. Premises

- The bulk active layer is isotropic: its emission coefficient is the same for all directions and polarisations.
- Carrier density and gain are uniform in the active volume.
- The spontaneous photon spectrum per unit wavelength is Lorentzian.
- The modes are counted as in a homogeneous medium, with the phase index $n$ and the group index $n_g$ of the guided mode.
- The two facets are equal. Each reflects the fraction $R$ into the guided mode and passes the fraction $1-R$ to the detector.
- The guide is index-guided with plane transverse phase fronts, so any excess-noise factor comes from the longitudinal direction.

## 3. Mode counting

Counting both polarisations, the number of modes per volume with wave number below $k=2\pi n/\lambda$ is

$$
\frac{2}{(2\pi)^3}\,\frac{4\pi k^3}{3}=\frac{8\pi n^3}{3\lambda^3}.
$$

Its derivative, taken with a minus sign because the count falls as $\lambda$ rises, is the mode density per volume and wavelength:

$$
\rho(\lambda)=\frac{8\pi n^2 n_g}{\lambda^4},\qquad n_g=n-\lambda\frac{dn}{d\lambda}.
$$

Let $g_e$ be the material coefficient for stimulated emission alone, before absorption is subtracted. The net material gain is $g$, and $n_{sp}=g_e/g$. By the Einstein relation for a single mode, the spontaneous rate into a mode equals the stimulated emission rate caused by one photon in it. With group velocity $v_g=c/n_g$, this rate is $v_g g_e$ for a mode wholly inside the active material and $\Gamma v_g g_e$ for the guided mode.

Let $\ell(\lambda)$ be the normalised spontaneous line. Summing over all modes per volume and wavelength gives

$$
R_{sp}\,\ell(\lambda)=\rho(\lambda)\,v_g g_e(\lambda).
$$

Dividing the guided-mode rate by the total rate $R_{sp}V$ gives the factor without excess noise:

$$
\beta_0=\frac{\Gamma v_g g_e}{R_{sp}V}=\frac{\Gamma\,\ell(\lambda)}{V\rho(\lambda)}.
$$

A normalised Lorentzian has the peak value $2/(\pi\,\delta\lambda)$. At the line centre, therefore,

$$
\beta_0=\frac{\Gamma\lambda^4}{4\pi^2n^2n_gV\,\delta\lambda}.
$$

The facets bring in a further factor $K$, derived in Section 4. With it, the two equivalent forms are

$$
\boxed{\beta=\frac{K\Gamma\lambda^4}{4\pi^2n^2n_gV\,\delta\lambda}},\qquad
\boxed{\beta R_{sp}=\frac{K\Gamma v_g g\,n_{sp}}{V}}.
$$

The factor $K$ belongs in both forms. The left side of the second is a rate per active volume; multiplied by $V$, it becomes the photon rate into the mode.

## 4. From facet power to the rate into the mode

### Round-trip factor

Write the modal gain as $M=\Gamma g$ and the net modal gain as $G=M-\alpha_i$. A round trip multiplies the field amplitude by $a=Re^{GL}$ and a phase factor $e^{i\phi}$. Summing all round trips gives a field proportional to $1/(1-ae^{i\phi})$. The interference between the two emission directions of one source averages out over the source positions. The ratio of fringe maximum to minimum is then

$$
r=\left(\frac{1+a}{1-a}\right)^2,\qquad a=\frac{\sqrt r-1}{\sqrt r+1}.
$$

Define $u=\ln(1/a)$ and $m=\ln(1/R)$. It follows that $GL=m-u$ and $ML=m-u+\alpha_iL$.

### Photon balance

Let $A=\beta R_{sp}V$ be the spontaneous rate into the mode and $S$ its photon number. Facet loss removes photons at the rate $v_g(m/L)S$, and net gain adds $v_gGS$. The steady state is

$$
A=v_g\left(\frac mL-G\right)S=\frac{v_gu}{L}S.
$$

The photon rate leaving both facets is $F=v_g(m/L)S$. With photon energy $hc/\lambda$, it is also $F=2P\lambda/(hc)$. Hence

$$
A=F\,\frac um.
$$

### The factor K

The photon number in this balance hides the growth of the waves along the cavity. To find its effect, follow the photon flux $f(z)$ travelling towards one facet. Without excess noise the mode receives $v_gMn_{sp}$ photons per time, half in each direction, so the source per length and direction is $s=v_gMn_{sp}/(2L)$. The flux obeys

$$
\frac{df}{dz}=Gf+s,\qquad f(0)=Rf(L),
$$

where the boundary condition uses the symmetry of the two directions. The solution at the facet is

$$
f(L)=\frac{s\,(e^{GL}-1)}{G(1-a)}.
$$

Both facets together emit $F=2(1-R)f(L)$, or

$$
F=v_gMn_{sp}\,\frac{(1-R)(e^{GL}-1)}{GL\,(1-a)}.
$$

Define $K$ as $A/(v_gMn_{sp})$ in the threshold limit $a\to1$. There $e^{GL}\to1/R$, $GL\to m$ and $u/(1-a)\to1$, so

$$
K=\frac{(1-R)^2}{R\,m^2}.
$$

At the measured $a$, the ratio $A/(v_gMn_{sp})$ from the full flux expression is 1.121, while the limit gives 1.127. They differ by less than one percent, and the limit is used below.

## 5. Inverting the data

**Step 1: group index.** A resonance of order $j$ satisfies $j=2nL/\lambda$. Differentiation gives $|dj/d\lambda|=2n_gL/\lambda^2$. For a spacing small enough to use this derivative,

$$
n_g=\frac{\lambda^2}{2L\,\Delta\lambda}=\text{4.30}.
$$

**Step 2: gain.** The fringe ratio gives $a=$ 0.9497 and $u=$ 0.0517. The reflectivity gives $m=$ 1.20. The modal gain is

$$
M=\frac{m-u}{L}+\alpha_i=\text{240}\ \text{cm}^{-1}.
$$

**Step 3: emission factor.** The two facets emit $F=$ 6.57 × 10¹³ photons per second. Of the spontaneous photons, $A=Fu/m=$ 2.82 × 10¹² per second enter the mode. The total spontaneous rate is $I_{sp}/q=$ 1.15 × 10¹⁶ per second. Therefore

$$
\beta=\frac{qA}{I_{sp}}=\text{2.44 × 10⁻⁴}.
$$

**Step 4: confinement.** Solving the mode-counting formula for $\Gamma$ gives

$$
\Gamma=\frac{4\pi^2n^2n_gV\,\delta\lambda}{K\lambda^4}\,\beta=\text{0.250}.
$$

**Step 5: inversion.** Solving the Einstein form for $n_{sp}$ gives

$$
n_{sp}=\frac{A}{Kv_gM}=\text{1.49}.
$$

The spontaneous current does not enter this last result. An error in its calibration changes $\beta$ and $\Gamma$ but leaves $n_{sp}$ unchanged.

**Forward check.** Inserting the inferred $n_{sp}$ into the full flux expression of Section 4 returns a facet power of 7.46 µW, against the reading of 7.5 µW. The small difference comes from using the threshold limit of $K$.

## 6. How errors carry through

For a small change in a reading $x$, the relative change in a result $y$ is $(\partial\ln y/\partial\ln x)$ times the relative change in $x$. Independent contributions add in squares. This is a first-order treatment.

### Fringe ratio

From $u=\ln[(\sqrt r+1)/(\sqrt r-1)]$,

$$
\frac{\partial\ln u}{\partial\ln r}=-\sigma,\qquad
\sigma=\frac{\sqrt r}{(r-1)u}=\text{0.500}.
$$

Both $\beta$ and $\Gamma$ are proportional to $u$ and have the sensitivity $-\sigma$. In $n_{sp}$, a larger $u$ also lowers the modal gain in the denominator. The sensitivity becomes

$$
\frac{\partial\ln n_{sp}}{\partial\ln r}=-\sigma\left(1+\frac{u}{ML}\right).
$$

### Reflectivity

Since $m=\ln(1/R)$, a rise in $R$ lowers $m$. This gives

$$
\frac{\partial\ln\beta}{\partial\ln R}=\frac1m.
$$

For $\Gamma$, the change in $K$ must be subtracted:

$$
\frac{\partial\ln K}{\partial\ln R}=\frac2m-\frac{1+R}{1-R},\qquad
\frac{\partial\ln\Gamma}{\partial\ln R}=\frac{1+R}{1-R}-\frac1m.
$$

For $n_{sp}$, the fall in modal gain adds a third term:

$$
\frac{\partial\ln n_{sp}}{\partial\ln R}=\frac{1+R}{1-R}-\frac1m+\frac1{ML}.
$$

### Remaining readings

All three results are proportional to $P$. The factors $\beta$ and $\Gamma$ are inversely proportional to $I_{sp}$. Through $n_g$, both $\Gamma$ and $n_{sp}$ are inversely proportional to $\Delta\lambda$. Finally, $\Gamma$ is proportional to $\delta\lambda$.

The magnitudes of the contributions, in percent, are:

| Source | $\beta$ | $\Gamma$ | $n_{sp}$ |
|---|---|---|---|
| $P$ | 4.00 | 4.00 | 4.00 |
| $I_{sp}$ | 4.86 | 4.86 | 0 |
| $r$ | 3.00 | 3.00 | 3.13 |
| $R$ | 2.77 | 3.42 | 6.19 |
| $\Delta\lambda$ | 0 | 1.14 | 1.14 |
| $\delta\lambda$ | 0 | 3.33 | 0 |
| Root of summed squares | 7.51 | 8.53 | 8.09 |

The inferred parameters are therefore

$$
\beta=\text{2.44 × 10⁻⁴}\pm\text{1.8 × 10⁻⁵},
$$

$$
\Gamma=\text{0.250}\pm\text{0.021},\qquad
n_{sp}=\text{1.49}\pm\text{0.12}.
$$

For $\Gamma$, the largest contribution comes from the spontaneous current. For $n_{sp}$, it comes from the facet reflectivity. Removing the reflectivity error would thus reduce the inversion error most, whereas removing the current error would not reduce it at all.

The linear estimate can be checked by repeating the inference with $R$ raised by one standard error. The inversion factor then rises by 6.35 percent, compared with the linear value of 6.19 percent.

### Fixed parameters and the factor K

The assumed parameters carry through separately. A small change $\delta n$ changes $\Gamma$ by the relative amount $2\,\delta n/n$. A small change $\delta\alpha_i$ changes $n_{sp}$ by the relative amount $-\delta\alpha_i/M$.

Setting $K=1$ would multiply both $\Gamma$ and $n_{sp}$ by 1.13. This shift exceeds the standard error of either result.

## 7. A combination with fewer error sources

The material gain is $g=M/\Gamma=$ 963 cm⁻¹. Its product with $n_{sp}$ is the emission coefficient $g_e$. Substituting the formulas of Section 5 and using $v_gn_g=c$ gives

$$
g_e=g\,n_{sp}=\frac{I_{sp}}{q}\,\frac{\lambda^4}{4\pi^2n^2cV\,\delta\lambda}
=\text{1440}\ \text{cm}^{-1}.
$$

The readings $P$, $r$, $R$ and $\Delta\lambda$ have cancelled. The relative error is set by $I_{sp}$ and $\delta\lambda$ and equals 5.90 percent. Treating the errors of $M$, $\Gamma$ and $n_{sp}$ as independent would miss this cancellation, because these results share readings.

## 8. From inversion to quasi-Fermi separation

Let each band be in thermal equilibrium within itself, with quasi-Fermi energies separated by $\Delta E_F$. For a transition between an upper state of occupation $f_c$ and a lower state of occupation $f_v$, emission is proportional to $f_c(1-f_v)$ and net gain to $f_c-f_v$. Fermi functions then give

$$
n_{sp}=\frac{f_c(1-f_v)}{f_c-f_v}
=\frac{1}{1-\exp[(hc/\lambda-\Delta E_F)/k_BT]}.
$$

Solving for the separation yields

$$
\Delta E_F=\frac{hc}{\lambda}+k_BT\ln\frac{n_{sp}}{n_{sp}-1}
=\text{1.454}\ \text{eV}.
$$

The derivative with respect to $n_{sp}$ is $-k_BT/[n_{sp}(n_{sp}-1)]$. The inversion error therefore produces an error of 4.2 meV in $\Delta E_F$.

If the active layer has the compiled GaAs gap of 1.42 eV at 300 K (Wing, 2021), the inferred separation exceeds the gap by 34 meV. This excess is the sum of the electron and hole quasi-Fermi energies, each measured from its band edge into its band. With the gap held fixed, it has the same error as $\Delta E_F$.